# Wall heating by recombination of oxygen atoms: question with model answers

## Question

A stainless-steel wall faces a low-pressure oxygen plasma. Oxygen atoms strike it, and some of them leave the gas by forming molecules on the surface, $\mathrm{O+O\to O_2}$. The atoms moving towards the wall have the velocities of a Maxwell gas of temperature $T=300$ K and density $n=1.0\times10^{20}\ \mathrm{m^{-3}}$. The wall is also at 300 K.

The recombination probability $\gamma=0.10$ is the fraction of impacts that end in the loss of the atom from the gas. The accommodation coefficient $\beta$ is the fraction of the released chemical energy that stays in the wall; take $\beta=1$ unless told otherwise. The mass of an oxygen atom is $m=2.657\times10^{-26}$ kg, and the energy needed to separate $\mathrm{O_2}$ into two atoms is roughly $D=5.1$ eV. Use $k=1.381\times10^{-23}$ J/K and $1\ \mathrm{eV}=1.602\times10^{-19}$ J.

(a) Derive the number of atoms striking unit area per unit time, express it through the mean speed $\bar v$, and evaluate it.

(b) Find the rate at which atoms are lost and the rate at which molecules form, per unit area.

(c) An adsorbed atom is bound to the surface with energy $E_a$. Show that in the steady state the heat released per lost atom does not depend on $E_a$, and find it.

(d) Show that the wall receives about 650 W/m². Discuss the accuracy of this number and the effect of $\beta=0.5$.

(e) Estimate the correction due to the thermal energy of the atoms and molecules.

(f) Suppose that $1.0\times10^{20}\ \mathrm{m^{-3}}$ is instead the actual density of atoms next to the wall. Find the new heat flux.

(g) Suppose that it is the density midway between two such walls, a distance $L=10$ cm apart, with atoms produced uniformly between them. The total pressure is 20 mTorr and the collision cross-section is roughly $3\times10^{-19}\ \mathrm{m^2}$. Find the heat flux.

(h) Compare the answer to (d) with the heat brought by ions, and decide whether the wall can stay at 300 K without cooling. Comment on how well the model represents a real reactor.

## Model answers

### (a) Impact flux

Let $x$ point towards the wall. The distribution of one velocity component in a Maxwell gas is

$$f(v_x)=\sqrt{\frac{m}{2\pi kT}}\;e^{-mv_x^2/2kT}.$$

In a time $dt$, atoms with velocity $v_x>0$ reach the wall from a layer of thickness $v_x\,dt$. The impact flux is therefore

$$\Gamma=n\int_0^\infty v_x f(v_x)\,dv_x
=n\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}
=n\sqrt{\frac{kT}{2\pi m}},$$

because $\int_0^\infty v\,e^{-av^2}dv=1/(2a)$, with $a=m/2kT$.

The mean speed follows from the distribution of speeds, $F(v)=4\pi v^2(m/2\pi kT)^{3/2}e^{-av^2}$. With $\int_0^\infty v^3e^{-av^2}dv=1/(2a^2)=2(kT/m)^2$,

$$\bar v=4\pi\left(\frac{m}{2\pi kT}\right)^{3/2}2\left(\frac{kT}{m}\right)^2=\sqrt{\frac{8kT}{\pi m}}.$$

One quarter of this is $\sqrt{8kT/(16\pi m)}=\sqrt{kT/(2\pi m)}$, so

$$\Gamma=\frac{n\bar v}{4}.$$

The numbers are

$$\bar v=\sqrt{\frac{8(1.381\times10^{-23})(300)}{\pi(2.657\times10^{-26})}}=630\ \mathrm{m/s},$$

$$\Gamma=\frac{(1.0\times10^{20})(630.1)}{4}=1.575\times10^{22}\ \mathrm{m^{-2}\,s^{-1}}.$$

### (b) Atoms lost and molecules formed

By the definition of $\gamma$, the flux of lost atoms is

$$J=\gamma\Gamma=0.10\times1.575\times10^{22}=1.575\times10^{21}\ \mathrm{m^{-2}\,s^{-1}}.$$

Each molecule contains two atoms. In the steady state the number of atoms held on the surface is constant, so molecules leave at the rate $J/2=7.88\times10^{20}\ \mathrm{m^{-2}\,s^{-1}}$. The number of molecules formed per impact is thus $\gamma/2$, not $\gamma$.

### (c) Heat per lost atom

Consider first a surface on which an atom from the gas reacts directly with an adsorbed atom. Let a fraction $\theta$ of the sites be occupied. An atom that hits an empty site sticks with probability $s$; one that hits an occupied site forms a molecule with probability $r$. All other impacts return the atom to the gas. Per impact,

- sticking happens with probability $s(1-\theta)$ and releases $E_a$;
- reaction happens with probability $r\theta$ and releases $D-E_a$, since the adsorbed atom must first be freed at the cost $E_a$.

Sticking fills a site and reaction empties one. In the steady state the two are equally frequent:

$$s(1-\theta)=r\theta\quad\Rightarrow\quad\theta=\frac{s}{s+r}.$$

Both events remove one atom from the gas, so

$$\gamma=s(1-\theta)+r\theta=2r\theta=\frac{2sr}{s+r}.$$

The energy released per impact is

$$s(1-\theta)E_a+r\theta(D-E_a)=r\theta\,[E_a+D-E_a]=r\theta D=\frac{\gamma D}{2}.$$

Division by the $\gamma$ atoms lost per impact gives $D/2$ per lost atom, and $E_a$ has cancelled.

The same holds if two adsorbed atoms meet on the surface. Two sticking events release $2E_a$, and the reaction releases $D-2E_a$, which may be negative. The sum is again $D$ for two lost atoms. The reason is conservation of energy: the surface returns to its initial state, so the total release depends only on the change from two free atoms to one free molecule.

The steady state is essential. On a surface that starts empty, the first atoms stick without forming molecules and release $E_a$ each. Unless $E_a$ happens to equal $D/2$, the heat per lost atom then differs from $D/2$ until the coverage has settled.

Numerically, $D/2=2.55\ \mathrm{eV}=4.086\times10^{-19}$ J.

### (d) Heat flux

A fraction $\beta$ of the energy stays in the wall. Hence

$$q=\beta J\,\frac{D}{2}=\beta\gamma\,\frac{n\bar v}{4}\,\frac{D}{2}.$$

For $\beta=1$,

$$q=(1.575\times10^{21})(4.086\times10^{-19})=644\ \mathrm{W/m^2}=0.064\ \mathrm{W/cm^2}.$$

This is about 650 W/m²; the difference is 1% of the calculated value. The bond energy was given to two figures, and a change of 0.05 eV in $D$ also moves $q$ by 1%, so the data do not distinguish 644 from 650.

The bond energy can also be estimated by density-functional theory. The B3LYP functional with the def2-TZVP basis, applied to the triplet states of the atom and of the molecule at a bond length of 1.21 Å, gives a well depth of 5.37 eV. The harmonic zero-point energy, obtained from the curvature of the energy with respect to bond length, is 0.10 eV. The difference, 5.27 eV, would raise $q$ by 3%, to about 665 W/m². This level of theory is approximate: the functional is not exact, the basis is finite and spin-orbit coupling is left out. The larger def2-QZVP basis lowers the well depth by only about 0.01 eV. The value quoted is for the B3LYP variant with VWN3 local correlation; the VWN5 variant gives about 0.03 eV less.

The factor $1/2$ matters far more than these uncertainties. Assigning the whole of $D$ to each lost atom would give 1287 W/m², since it counts every bond twice.

If $\beta=0.5$, the heat flux is halved to 322 W/m². Physically, $\beta<1$ means that molecules leave with part of the bond energy as vibration, electronic excitation or fast motion. That energy is carried into the gas and may be deposited elsewhere. Full accommodation is therefore the upper limit for the chemical heat given to the wall at the place of recombination, at fixed $J$ and $D$.

### (e) Thermal energy

The value of $D$ refers to atoms and molecules at rest in their lowest states. At 300 K they also carry thermal energy.

Fast atoms strike the wall more often than slow ones. Among the atoms that strike it, the speed distribution is proportional to $vF(v)$, that is, to $v^3e^{-av^2}$. Their mean kinetic energy is

$$\frac m2\,\frac{\int_0^\infty v^5e^{-av^2}dv}{\int_0^\infty v^3e^{-av^2}dv}
=\frac m2\,\frac{1/a^3}{1/(2a^2)}=\frac ma=2kT.$$

Two atoms thus bring $4kT$. A molecule that leaves in equilibrium with the wall takes away $2kT$ of translational energy, by the same integral with its own mass, and $kT$ of rotational energy, by classical equipartition over two rotational axes. Vibration is almost unexcited: its quantum is twice the zero-point energy, about 0.2 eV, while $kT=0.026$ eV. The excess left in the wall per molecule is

$$4kT-(2kT+kT)=kT.$$

Relative to $D$ this is $0.0259/5.1=0.5\%$, or about 3 W/m². Atoms that return without reacting contribute nothing on average if they leave at the wall temperature, because they bring and remove $2kT$ each. The thermal excitation of the atom's fine-structure levels has been neglected. It is about $0.2kT$ per atom, and including it would raise the excess to about $1.4kT$ per molecule, or 5 W/m². The correction remains below 1% of $D$.

If the gas is hotter than the wall, this balance no longer holds, and ordinary heat transfer from all the gas particles must be added.

### (f) Actual density at the wall

In (a), $n$ described the atoms moving towards the wall. If all of them returned, equal numbers would move each way and the actual density would be $n$. With recombination, only a fraction $1-\gamma$ returns. Let the returning atoms have the velocities of a Maxwell gas at the same temperature. The two halves then add to

$$n_w=\frac n2+(1-\gamma)\frac n2=n\left(1-\frac\gamma2\right).$$

For $\gamma=0.10$ this is $0.95\,n$. Eliminating $n$ from the loss flux gives

$$J=\gamma\frac{n\bar v}{4}=w\,n_w,\qquad w=\frac{\bar v}{4}\,\frac{\gamma}{1-\gamma/2}.$$

Here $w=(630.1/4)(0.10/0.95)=16.6$ m/s. With $n_w=1.0\times10^{20}\ \mathrm{m^{-3}}$,

$$q=\frac{643.5}{0.95}=677\ \mathrm{W/m^2}.$$

The correction is 5% and disappears as $\gamma\to0$. In the opposite limit, $\gamma=1$, no atoms return, $n_w=n/2$ and $w=\bar v/2$. Using $\gamma n_w\bar v/4$ there would underestimate the loss by a factor of two. These values assume that the arriving atoms form half of a Maxwell distribution. When atoms reach a fully absorbing wall by diffusion, as in (g), their directions are weighted towards the normal and $w$ is nearer $0.57\,\bar v$; for $\gamma=0.1$ the difference is below 1%.

### (g) Density midway between the walls

The atoms must diffuse to the walls, so their density is highest in the middle. The pressure $p=20$ mTorr is 2.67 Pa, and the total density of the gas is

$$N=\frac{p}{kT}=6.44\times10^{20}\ \mathrm{m^{-3}}.$$

The atoms make up 16% of it. If the scatterers are treated as fixed, the mean free path is $\lambda=1/(N\sigma)=5.2$ mm. This is much shorter than $L$, so diffusion is a reasonable description.

For the diffusion coefficient, consider atoms crossing a plane. An atom crossing at angle $\vartheta$ to the normal had its last collision, on average, at a distance $\lambda\cos\vartheta$ from the plane. The crossing rate is itself weighted by $\cos\vartheta$, so the mean distance is

$$\lambda\,\frac{\int_0^{\pi/2}\cos^2\vartheta\sin\vartheta\,d\vartheta}{\int_0^{\pi/2}\cos\vartheta\sin\vartheta\,d\vartheta}=\lambda\,\frac{1/3}{1/2}=\frac{2\lambda}{3}.$$

The net flux is the difference between the two one-way fluxes:

$$\frac{\bar v}{4}\left[n\!\left(x-\tfrac{2\lambda}{3}\right)-n\!\left(x+\tfrac{2\lambda}{3}\right)\right]\approx-\frac{\lambda\bar v}{3}\frac{dn}{dx}.$$

Thus $D_{\rm diff}\approx\lambda\bar v/3=1.09\ \mathrm{m^2/s}$. This is a rough estimate, limited by the cross-section and by the picture of fixed scatterers.

Now measure $x$ from the midplane and let $S$ be the production rate per unit volume. In the steady state,

$$-D_{\rm diff}\frac{d^2n}{dx^2}=S.$$

By symmetry $dn/dx=0$ at $x=0$. Integrating twice gives

$$n(x)=n_c-\frac{Sx^2}{2D_{\rm diff}}.$$

Each wall receives the atoms made in half the gap, so $J=SL/2$. At $x=L/2$,

$$n_c-n_w=\frac{SL^2}{8D_{\rm diff}}=\frac{JL}{4D_{\rm diff}}.$$

Inserting $J=wn_w$ from (f) gives

$$n_w=\frac{n_c}{1+wL/(4D_{\rm diff})},\qquad \frac{wL}{4D_{\rm diff}}=\frac{16.58\times0.10}{4\times1.09}=0.38.$$

The heat flux found in (f) is reduced by the same factor:

$$q=\frac{677}{1.38}\approx490\ \mathrm{W/m^2}.$$

Two neglected effects each raise this by about 2%, to roughly 510 W/m² together: the motion of the scatterers (hard-sphere kinetic theory for O in $\mathrm{O_2}$ gives $D_{\rm diff}\approx1.18\ \mathrm{m^2/s}$) and the net flow of gas towards the wall, where two atoms become one molecule.

If $wL/(4D_{\rm diff})\ll1$, the density is nearly uniform and the surface controls the loss. If it is large, $J\to4D_{\rm diff}n_c/L$: diffusion controls the loss, and a further increase of $\gamma$ hardly changes the heating at fixed $n_c$. The present case lies between these limits, nearer the first.

### (h) Ions, wall temperature and the real reactor

Take a rough plasma density $n_e=10^{16}\ \mathrm{m^{-3}}$, an electron temperature $T_e$ with $kT_e=3$ eV, and 30 eV delivered per $\mathrm{O_2^+}$ ion. Ions enter the sheath at about the Bohm speed $u_B=\sqrt{kT_e/(2m)}=3.0\times10^3$ m/s. To reach this speed from rest they fall through a potential energy $\tfrac12(2m)u_B^2=kT_e/2$. The Boltzmann factor of the electrons then reduces the plasma density at the sheath edge to $n_ee^{-1/2}$. The ion heat flux is

$$q_i=e^{-1/2}n_eu_B\,(30\ \mathrm{eV})=88\ \mathrm{W/m^2},$$

about 14% of the result in (d). It is proportional to $n_e$. With the other values fixed, ions would match recombination at $n_e\approx7\times10^{16}\ \mathrm{m^{-3}}$. This estimate neglects collisions and negative ions. If $n_e$ is the density midway between the walls in (g), collisions reduce the density at the sheath edge further. The ion heat flux would then be lower by a factor of roughly 2.5 to 4.5, for ion–molecule collision cross-sections between $3\times10^{-19}$ and $10^{-18}\ \mathrm{m^2}$, and the density needed to match recombination would be higher by the same factor.

For an uncooled steel sheet 2 mm thick, take a density of 7900 kg/m³ and a specific heat of 500 J/(kg K), both rough values. Recombination alone heats it initially at

$$\frac{dT_w}{dt}=\frac{644}{(2\times10^{-3})(7900)(500)}=0.08\ \mathrm{K/s},$$

or about 5 K per minute. Suppose that the sheet loses heat only by radiation from a black front face to surroundings at $T_0=300$ K. With $\sigma_{\rm SB}$ the Stefan–Boltzmann constant, balance requires

$$\sigma_{\rm SB}(T_w^4-T_0^4)=q\quad\Rightarrow\quad T_w=\left(T_0^4+\frac{q}{\sigma_{\rm SB}}\right)^{1/4}=373\ \mathrm{K}.$$

A metal face with emissivity below one would settle at a higher temperature under the same conditions: about 460 K for an emissivity of 0.3. If both faces have emissivity 0.3 and the back face also loses heat to still air, with a coefficient of 5 to 10 W/(m² K), the steady temperature is still about 345 to 365 K. Between two equally heated walls, as in (g), the front faces exchange no net radiation and the heat must leave through the back. The wall therefore stays near 300 K only with cooling or for a limited time, which grows with its thickness: a rise of 10 K takes about 2 minutes for the 2 mm sheet and about 20 minutes for a 2 cm wall.

The pressure, gap and atom fraction are of a size found in plasma processing reactors, and $\gamma\sim0.1$ is a rough value for metal walls. Both $\gamma$ and $\beta$ are uncertain inputs, and $q$ is proportional to each at fixed $n$. The value of $\gamma$ depends on the material, its oxide, contamination and temperature. Silica-like surfaces can have values of roughly $10^{-3}$ or less; at fixed $n$ and $\beta$, $\gamma=10^{-3}$ would reduce the 644 W/m² to about 6 W/m². Real plasmas also often heat the gas above 300 K. At fixed $n$ and $\gamma$, $q\propto\sqrt T$, so 600 K would raise the recombination heat by 41%. At fixed pressure and atom fraction, $n\propto1/T$ and $q\propto1/\sqrt T$, so the same change would lower it by 29%.
